# Why the half-loss temperature in thermogravimetry is not an intrinsic volatility: a program that tests the result

```python
"""
Result under test: for zero-order evaporation on a linear temperature ramp,
the temperature of half mass loss T_half obeys
    integral from T_start to T_half of g(T) dT = beta*m0/(2*A),
so it shifts with initial mass m0, exposed area A and heating rate beta
although the vapour pressure p(T) is unchanged.
g = M*D*p/(R*T*L): diffusive mass flux, kg/(m^2 s)
M: molar mass, D: diffusivity in the carrier gas, L: gas-layer thickness
H: molar enthalpy of vaporization, E = H/R in kelvin
load = beta*m0/A.  Time integration is compared with closed formulas.
The fuller model adds Stefan flow, idealized pan geometry and heat transfer.
All material and instrument parameters are round, rough model values.
"""
import numpy as np
import mpmath as mp
from scipy import constants
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq

R = constants.R
TORR = constants.torr
P_TOTAL = constants.atm
M = 0.400                 # kg/mol
H = 70e3                  # J/mol
T_REF = 370.0             # K
P_REF = 1.0 * TORR        # Pa at T_REF
D_300 = 5e-6              # m^2/s at 300 K and one atmosphere
D_POWER = 1.75
N = D_POWER - 1.0         # power of T in the flux prefactor
L = 6e-3                  # m, effective gas layer of the simple model
T_START = 300.0           # K
WALL = 4e-3               # m, pan wall height in the fuller model
DENSITY = 1300.0          # kg/m^3
HEAT_CAPACITY = 0.10      # J/K, pan and sample
CONDUCTANCE = 5e-3        # W/K, furnace to pan
FULL = ("stefan", "geometry", "heat")


def pressure(T, p_ref=P_REF, enthalpy=H):
    return p_ref * np.exp(-enthalpy / R * (1 / T - 1 / T_REF))


def diffusivity(T):
    return D_300 * (T / 300.0) ** D_POWER


def simulate(mass_mg, area_mm2, rate_min, p_ref=P_REF, enthalpy=H,
             effects=(), order=0.0, mass_scale=1.0):
    """Integrate mass against time until half the mass is lost."""
    area = area_mm2 * 1e-6
    beta = rate_min / 60.0
    mouth = np.pi * np.sqrt(area / np.pi) / 4   # still gas, mouth set in a plane

    def derivative(t, state):
        mass, T_sample = state
        T_program = T_START + beta * t
        T = T_sample if "heat" in effects else T_program
        drive = pressure(T, p_ref, enthalpy)
        if "stefan" in effects:
            drive = -P_TOTAL * np.log1p(-drive / P_TOTAL)
        gap = L
        if "geometry" in effects:
            gap = WALL - mass * 1e-6 / (DENSITY * area) + mouth
        loss = area * M * diffusivity(T) * drive / (R * T * gap)
        if order:
            loss *= (mass / mass_scale) ** order
        heating = (CONDUCTANCE * (T_program - T_sample)
                   - loss * enthalpy / M) / HEAT_CAPACITY
        return [-loss * 1e6, heating]

    def half_lost(t, state):
        return state[0] - mass_mg / 2
    half_lost.terminal = True

    result = solve_ivp(derivative, (0, (515 - T_START) / beta),
                       [mass_mg, T_START], method="DOP853", rtol=1e-9,
                       atol=1e-10, max_step=10.0, events=half_lost,
                       dense_output=True)
    assert result.success and len(result.t_events[0]) == 1
    return T_START + beta * result.t_events[0][0], result.sol


def load_of(mass_mg, area_mm2, rate_min):
    return mass_mg * 1e-6 * (rate_min / 60) / (area_mm2 * 1e-6)


def flux_integral(T, enthalpy=H, start=T_START):
    """Closed form of the flux integral for p = P_REF at T_REF."""
    E_here = enthalpy / R
    c = (M * D_300 / 300.0 ** D_POWER / (R * L)
         * P_REF * np.exp(E_here / T_REF))
    upper = mp.gammainc(-N - 1, E_here / T)
    lower = mp.gammainc(-N - 1, E_here / start)
    return c * E_here ** (N + 1) * float(upper - lower)


def half_temperature(load, start=T_START):
    return brentq(lambda T: np.log(flux_integral(T, start=start) * 2 / load),
                  start + 5, 515, xtol=1e-10)


def apparent_pressure(solution, area_mm2, rate_min, T):
    """Pressure inferred from the numerical slope of a mass trace."""
    time = (T - T_START) / (rate_min / 60)
    loss = (solution(time - 1)[0] - solution(time + 1)[0]) / 2 * 1e-6
    return loss / (area_mm2 * 1e-6) * R * T * L / (M * diffusivity(T))


E = H / R
runs = {"base": (5, 20, 5), "half mass": (2.5, 20, 5),
        "double mass": (10, 20, 5), "half area": (5, 10, 5),
        "double area": (5, 40, 5), "half rate": (5, 20, 2.5),
        "double rate": (5, 20, 10), "all three": (10, 10, 10)}
simple = {name: simulate(*run) for name, run in runs.items()}
full = {name: simulate(*run, effects=FULL) for name, run in runs.items()}
T_base, T_base_full = simple["base"][0], full["base"][0]

# Time integration against the incomplete-gamma solution
for name, run in runs.items():
    assert abs(simple[name][0] - half_temperature(load_of(*run))) < 1e-4

# Signs of the shifts, in the simple and in the fuller model
for table in (simple, full):
    ref = table["base"][0]
    for name in ("double mass", "half area", "double rate", "all three"):
        assert table[name][0] > ref + 5
    for name in ("half mass", "double area", "half rate"):
        assert table[name][0] < ref - 5
for name in runs:
    if name != "base":
        ratio = (full[name][0] - T_base_full) / (simple[name][0] - T_base)
        assert 0.6 < ratio < 1.4

# Different protocols with equal load must give the same half temperature
for run in ((10, 40, 5), (10, 20, 2.5), (2.5, 20, 10)):
    assert abs(simulate(*run)[0] - T_base) < 1e-4
T_equal_load_full = simulate(10, 20, 2.5, effects=FULL)[0]

# Doubling the mass imitates halving the vapour pressure
T_half_pressure = simulate(5, 20, 5, p_ref=P_REF / 2)[0]
assert abs(T_half_pressure - simple["double mass"][0]) < 1e-4

# Local slope and finite-shift formulas
slope_numeric = ((simulate(5.05, 20, 5)[0] - simulate(4.95, 20, 5)[0])
                 / np.log(5.05 / 4.95))
slope_formula = T_base ** 2 / (E + (N + 2) * T_base)
assert abs(slope_numeric / slope_formula - 1) < 0.015


def shifted(factor):
    return 1 / (1 / T_base - np.log(factor) / (E + (N + 2) * T_base))


# Neglected higher terms of the expansion allow a few tenths of a kelvin
assert abs(shifted(2) - simple["double mass"][0]) < 0.3
assert abs(shifted(8) - simple["all three"][0]) < 0.8

# False ranking: Y has half the vapour pressure of X at every temperature
T_X, T_Y = simple["double mass"][0], simulate(2.5, 20, 5, P_REF / 2)[0]
T_X_full = full["double mass"][0]
T_Y_full = simulate(2.5, 20, 5, P_REF / 2, effects=FULL)[0]
assert T_X > T_Y + 5 and T_X_full > T_Y_full + 5

# Equal half temperature, one protocol, different enthalpy
H_Z, T_DELIVERY = 90e3, 350.0
scale_Z = load_of(*runs["base"]) / 2 / flux_integral(T_base, H_Z)
T_Z = simulate(5, 20, 5, P_REF * scale_Z, H_Z)[0]
assert abs(T_Z - T_base) < 1e-4
p_X = pressure(T_DELIVERY)
p_Z = pressure(T_DELIVERY, P_REF * scale_Z, H_Z)
ratio_formula = ((H_Z / R + (N + 2) * T_base) / (E + (N + 2) * T_base)
                 * np.exp(-(H_Z - H) / R * (1 / T_DELIVERY - 1 / T_base)))
assert abs(p_Z / p_X / ratio_formula - 1) < 0.02

# First-order loss: no mass shift, but still a heating-rate shift
first = [simulate(*run, order=1, mass_scale=5)[0]
         for run in ((5, 20, 5), (10, 20, 5), (5, 20, 10))]
assert abs(first[0] - first[1]) < 1e-4 and first[2] > first[0] + 5
assert abs(first[0] - half_temperature(
    load_of(5, 20, 5) * 2 * np.log(2))) < 1e-4

# The rate per area at one temperature recovers the vapour pressure
T_READ = 400.0
p_true = pressure(T_READ)
recovered = {}
for name, run in runs.items():
    p_simple = apparent_pressure(simple[name][1], run[1], run[2], T_READ)
    assert abs(p_simple / p_true - 1) < 1e-3
    recovered[name] = apparent_pressure(full[name][1], run[1], run[2],
                                        T_READ) / p_true
    assert abs(recovered[name] - 1) < 0.3

# Sizes of neglected effects.  The shrinking-area run assumes that the flux
# per wetted area does not depend on the wetted area.  Under this 6 mm gas
# layer vapour spreads sideways, which leaves a shift of only about 0.2 K
# for a centred flat drop.
single = {e: simulate(5, 20, 5, effects=(e,))[0] - T_base for e in FULL}
T_shrink = simulate(5, 20, 5, order=2 / 3, mass_scale=5)[0]
start_shift = half_temperature(load_of(5, 20, 5), start=330.0) - T_base
diffusive = M * diffusivity(T_base) / (R * T_base * L)
free = np.sqrt(M / (2 * np.pi * R * T_base))
assert diffusive / free < 1e-2
delay = L ** 2 / diffusivity(T_base)
K_DEC, E_DEC = 1e13, 150e3      # 1/s and J/mol, rough decomposition model


def decomposed(T_end, rate_min):
    exposure = quad(lambda T: K_DEC * np.exp(-E_DEC / (R * T)),
                    T_START, T_end)[0] / (rate_min / 60)
    return 1 - np.exp(-exposure)


T_boil = 1 / (1 / T_REF - np.log(P_TOTAL / P_REF) / E)
assert max(value[0] for value in simple.values()) < T_boil

print(f"Inputs: M = {M*1e3:.0f} g/mol, H = {H/1e3:.0f} kJ/mol, "
      f"p = {P_REF/TORR:.1f} Torr at {T_REF:.0f} K")
print(f"D = {D_300*1e4:.3f} cm2/s at 300 K, D power = {D_POWER}, "
      f"L = {L*1e3:.1f} mm, start = {T_START:.0f} K")
print(f"Fuller model: wall = {WALL*1e3:.1f} mm, density = "
      f"{DENSITY/1e3:.2f} g/cm3, heat capacity = {HEAT_CAPACITY:.2f} J/K, "
      f"conductance = {CONDUCTANCE*1e3:.1f} mW/K")
print(f"E = H/R = {E:.1f} K; extrapolated boiling point = {T_boil:.1f} K")
print("Run: mass mg, area mm2, rate K/min | T_half K, shift K, "
      "p(T_half) Torr | fuller T_half K, shift K")
for name, run in runs.items():
    T, T_f = simple[name][0], full[name][0]
    print(f"{name}: {run[0]}, {run[1]}, {run[2]} | {T:.2f}, "
          f"{T-T_base:+.2f}, {pressure(T)/TORR:.2f} | {T_f:.2f}, "
          f"{T_f-T_base_full:+.2f}")
print(f"Base load beta*m0/A = {load_of(5, 20, 5):.4e} kg K/(m2 s)")
print(f"Base flux at T_half = {diffusive*pressure(T_base):.4e} kg/(m2 s)")
print(f"Slope dT_half/dln(load): numeric = {slope_numeric:.3f} K, "
      f"formula = {slope_formula:.3f} K")
print(f"Finite-shift formula: load x2 -> {shifted(2):.2f} K, "
      f"load x8 -> {shifted(8):.2f} K")
print(f"Base run with p halved: T_half = {T_half_pressure:.2f} K")
print(f"Equal load (10 mg, 20 mm2, 2.5 K/min), fuller model: "
      f"T_half = {T_equal_load_full:.2f} K")
print(f"False ranking: X, 10 mg: {T_X:.2f} K; Y with half the pressure, "
      f"2.5 mg: {T_Y:.2f} K")
print(f"False ranking, fuller model: X {T_X_full:.2f} K; Y {T_Y_full:.2f} K")
print(f"Equal T_half, Z with H = {H_Z/1e3:.0f} kJ/mol: T_half = {T_Z:.2f} K, "
      f"p_Z at {T_REF:.0f} K = {scale_Z*P_REF/TORR:.4f} Torr")
print(f"At {T_DELIVERY:.0f} K: p_X = {p_X/TORR:.4f} Torr, "
      f"p_Z = {p_Z/TORR:.4f} Torr")
print(f"Ratio p_Z/p_X = {p_Z/p_X:.4f}, formula = {ratio_formula:.4f}")
print(f"First order, T_half: 5 mg {first[0]:.2f} K, 10 mg {first[1]:.2f} K, "
      f"5 mg at double rate {first[2]:.2f} K")
print(f"True pressure at {T_READ:.0f} K = {p_true/TORR:.3f} Torr")
print("Recovered/true pressure from rate per area, fuller model:")
for name, value in recovered.items():
    print(f"  {name}: {value:.3f}")
print(f"Base T_half change from Stefan flow alone = {single['stefan']:+.2f} K")
print(f"Base T_half change from pan geometry alone = "
      f"{single['geometry']:+.2f} K")
print(f"Base T_half change from lag and cooling alone = "
      f"{single['heat']:+.2f} K")
print(f"Base T_half change if area shrinks as mass^(2/3), no sideways vapour spreading = "
      f"{T_shrink-T_base:+.2f} K")
print(f"Base T_half change for start at 330 K = {start_shift:+.3f} K")
print(f"Diffusive flux / free-evaporation flux = {diffusive/free:.2e}")
print(f"Gas diffusion time L^2/D = {delay:.2f} s, times base heating rate = "
      f"{delay*5/60:.2f} K")
print(f"Decomposition model: prefactor = {K_DEC:.0e} 1/s, "
      f"barrier = {E_DEC/1e3:.0f} kJ/mol")
print(f"Decomposed by T_half: base = {100*decomposed(T_base, 5):.3f} %, "
      f"all three = {100*decomposed(simple['all three'][0], 10):.2f} %")
print("PASS")
```

Output:

```
Inputs: M = 400 g/mol, H = 70 kJ/mol, p = 1.0 Torr at 370 K
D = 0.050 cm2/s at 300 K, D power = 1.75, L = 6.0 mm, start = 300 K
Fuller model: wall = 4.0 mm, density = 1.30 g/cm3, heat capacity = 0.10 J/K, conductance = 5.0 mW/K
E = H/R = 8419.1 K; extrapolated boiling point = 522.2 K
Run: mass mg, area mm2, rate K/min | T_half K, shift K, p(T_half) Torr | fuller T_half K, shift K
base: 5, 20, 5 | 429.29, +0.00, 23.16 | 430.45, +0.00
half mass: 2.5, 20, 5 | 416.30, -12.99, 12.56 | 417.70, -12.75
double mass: 10, 20, 5 | 443.06, +13.78, 42.62 | 443.70, +13.25
half area: 5, 10, 5 | 443.06, +13.78, 42.62 | 441.38, +10.94
double area: 5, 40, 5 | 416.30, -12.99, 12.56 | 420.16, -10.29
half rate: 5, 20, 2.5 | 416.30, -12.99, 12.56 | 416.65, -13.80
double rate: 5, 20, 10 | 443.06, +13.78, 42.62 | 445.85, +15.40
all three: 10, 10, 10 | 473.27, +43.99, 143.33 | 471.22, +40.77
Base load beta*m0/A = 2.0833e-02 kg K/(m2 s)
Base flux at T_half = 5.3988e-04 kg/(m2 s)
Slope dT_half/dln(load): numeric = 19.294 K, formula = 19.197 K
Finite-shift formula: load x2 -> 443.02 K, load x8 -> 473.30 K
Base run with p halved: T_half = 443.06 K
Equal load (10 mg, 20 mm2, 2.5 K/min), fuller model: T_half = 429.14 K
False ranking: X, 10 mg: 443.06 K; Y with half the pressure, 2.5 mg: 429.29 K
False ranking, fuller model: X 443.70 K; Y 430.67 K
Equal T_half, Z with H = 90 kJ/mol: T_half = 429.29 K, p_Z at 370 K = 0.5104 Torr
At 350 K: p_X = 0.2725 Torr, p_Z = 0.0959 Torr
Ratio p_Z/p_X = 0.3520, formula = 0.3514
First order, T_half: 5 mg 435.68 K, 10 mg 435.68 K, 5 mg at double rate 449.85 K
True pressure at 400 K = 5.510 Torr
Recovered/true pressure from rate per area, fuller model:
  base: 0.942
  half mass: 0.927
  double mass: 0.975
  half area: 1.088
  double area: 0.812
  half rate: 0.983
  double rate: 0.861
  all three: 1.077
Base T_half change from Stefan flow alone = -0.16 K
Base T_half change from pan geometry alone = -0.53 K
Base T_half change from lag and cooling alone = +1.84 K
Base T_half change if area shrinks as mass^(2/3), no sideways vapour spreading = +4.15 K
Base T_half change for start at 330 K = +0.025 K
Diffusive flux / free-evaporation flux = 4.14e-05
Gas diffusion time L^2/D = 3.85 s, times base heating rate = 0.32 K
Decomposition model: prefactor = 1e+13 1/s, barrier = 150 kJ/mol
Decomposed by T_half: base = 0.066 %, all three = 1.95 %
PASS
```
